**Three charge states of a dangling bond: occupation, charge response and gate-voltage shift**

The program tests the occupations $f_+=e^{-y}/[2(\cosh y+a)]$, $f_0=a/(\cosh y+a)$ and $f_-=e^y/[2(\cosh y+a)]$ of the positive, neutral and negative states. Here $y=(\mu-E_1-U/2)/kT$ and $a=e^{U/2kT}$, with Fermi level $\mu$, first-electron energy $E_1$ and correlation energy $U$. It asserts agreement with traces over Fock space and with diagonalization of a coupled electron-vibration problem, and it asserts that the error from a finite closed reservoir falls as the inverse of its size. Further assertions cover the equal-probability points, the two equivalent Fermi levels for $U>0$, the slope and area of the charge response, and the appearance of two peaks on crossing $U=2kT\ln2$. For rough silicon-interface parameters at 300 K, the output places the peaks at 0.282 and 0.868 eV above the valence edge. With $10^{12}$ active bonds per cm², sweeping $\mu$ from 0.15 to 1.00 eV costs 119 mV of extra gate voltage. A rough level spread of 0.08 eV lowers the peak state density to 45% of its value for identical bonds. The sizes of the neglected effects are estimates from rough inputs.

## Numerical verification

```python
"""
Occupation of an amphoteric dangling bond with positive correlation energy.
Result under test: for an orbital holding N = 0, 1, 2 electrons with energies
0, E1, 2*E1+U and degeneracies 1, 2, 1, at Fermi level mu and temperature T,
  f_plus = exp(-y)/(2*(cosh y + a)),  f_zero = a/(cosh y + a),
  f_minus = exp(y)/(2*(cosh y + a)),
  y = (mu - E1 - U/2)/kT,  a = exp(U/(2 kT)).
The mean charge is q = f_plus - f_minus in units of e. Energies are in eV.
The variance of N gives kT d<N>/dmu, hence the interface capacitance.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

e = const.e
k_eV = const.k / e
eps0_cm = const.epsilon_0 / 100.0            # F/cm


def shares(mu, E1, U, kT):
    """Derived occupations of the +, 0 and - charge states."""
    y = (mu - E1 - U / 2) / kT
    a = np.exp(U / (2 * kT))
    den = np.cosh(y) + a
    return np.array([np.exp(-y) / (2 * den), a / den, np.exp(y) / (2 * den)])


def variance(mu, E1, U, kT):
    """Derived variance of the electron number."""
    y = (mu - E1 - U / 2) / kT
    a = np.exp(U / (2 * kT))
    return (1 + a * np.cosh(y)) / (np.cosh(y) + a) ** 2


def trace_shares(H, number, mu, kT):
    """Occupations from the density matrix of a Hamiltonian H."""
    values, vectors = np.linalg.eigh(H - mu * np.diag(number))
    weights = np.exp(-(values - values.min()) / kT)
    populations = (vectors ** 2) @ weights / weights.sum()
    return np.array([populations[np.isclose(number, n)].sum()
                     for n in (0, 1, 2)])


# Fock space of one orbital, built from fermion operators
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
c_up = np.kron(lower, np.eye(2))
c_down = np.kron(np.diag([1.0, -1.0]), lower)
n_up, n_down = c_up.T @ c_up, c_down.T @ c_down
n_total = n_up + n_down
electron_number = np.diag(n_total)


def fock_shares(mu, E1, U, kT):
    H = E1 * n_total + U * n_up @ n_down
    return trace_shares(H, electron_number, mu, kT)


def fock_mean(mu, E1, U, kT):
    return fock_shares(mu, E1, U, kT) @ np.array([0, 1, 2])


def fock_variance(mu, E1, U, kT):
    f = fock_shares(mu, E1, U, kT)
    return f @ np.array([0, 1, 4]) - (f @ np.array([0, 1, 2])) ** 2


# Rough typical parameters of a silicon dangling bond under an oxide stack
T = 300.0
kT = k_eV * T
gap, E1, U = 1.12, 0.30, 0.55                # eV
density, density_passivated = 1e12, 5e10     # cm^-2
t_SiO2, t_HfO2 = 0.8, 2.5                    # nm
k_SiO2, k_HfO2, k_Si = 3.9, 20.0, 11.7
centre = E1 + U / 2

# Occupations against the trace over Fock space
for U_test in (0.02, 0.10, U):
    for mu in np.linspace(0.1, 1.0, 19):
        assert np.allclose(shares(mu, E1, U_test, kT),
                           fock_shares(mu, E1, U_test, kT),
                           rtol=1e-9, atol=1e-13)


# Closed system: defect plus a finite band with a fixed total electron number
def closed_system_shares(levels_count, E_test, U_test):
    band = np.linspace(-0.5, 0.5, levels_count)
    filled = 1 / (np.exp(band / kT) + 1)
    distribution = np.zeros(levels_count + 1)
    distribution[0] = 1.0
    for p in filled:
        distribution[1:] = (distribution[1:] * (1 - p)
                            + distribution[:-1] * p)
        distribution[0] *= 1 - p
    total = levels_count // 2
    w = np.array([1.0, 2 * np.exp(-E_test / kT),
                  np.exp(-(2 * E_test + U_test) / kT)])
    w *= distribution[[total, total - 1, total - 2]]
    return w / w.sum()


open_limit = shares(0.0, -0.01, 0.03, kT)
error_small = closed_system_shares(2000, -0.01, 0.03)[0] - open_limit[0]
error_large = closed_system_shares(8000, -0.01, 0.03)[0] - open_limit[0]
assert abs(error_large) < 0.01
assert 3.5 < error_small / error_large < 4.5   # error falls as 1/size

# Lattice relaxation: diagonalize the coupled electron-vibration problem
quantum, relaxation, U_bare, bare_level = 0.06, 0.12, 0.30, 0.40
phonons = 70
b = np.diag(np.sqrt(np.arange(1, phonons)), 1)
g = np.sqrt(relaxation * quantum)
H_vib = (np.kron(bare_level * n_total + U_bare * n_up @ n_down,
                 np.eye(phonons))
         + quantum * np.kron(np.eye(4), b.T @ b)
         + g * np.kron(n_total, b + b.T))
number_vib = np.kron(electron_number, np.ones(phonons))
for mu in (0.27, 0.31, 0.36):
    assert np.allclose(trace_shares(H_vib, number_vib, mu, kT),
                       shares(mu, bare_level - relaxation,
                              U_bare - 2 * relaxation, kT), atol=1e-7)

# Equal-probability points, found from the Fock trace
cross_low = brentq(lambda m: np.subtract(*fock_shares(m, E1, U, kT)[:2]),
                   E1 - 0.1, E1 + 0.1)
cross_high = brentq(lambda m: np.subtract(*fock_shares(m, E1, U, kT)[1:]),
                    E1 + U - 0.1, E1 + U + 0.1)
assert abs(cross_low - (E1 - kT * np.log(2))) < 1e-9
assert abs(cross_high - (E1 + U + kT * np.log(2))) < 1e-9

# Largest neutral share exceeds one half only for positive U
for U_test in (-0.02, 0.02):
    grid = E1 + U_test / 2 + kT * np.linspace(-5, 5, 201)
    top = max(fock_shares(m, E1, U_test, kT)[1] for m in grid)
    a_test = np.exp(U_test / (2 * kT))
    assert abs(top - a_test / (1 + a_test)) < 1e-10
    assert (top > 0.5) == (U_test > 0)


# Two equivalent independent Fermi levels
def equivalent_levels(U_value):
    s = np.sqrt(1 - np.exp(-U_value / kT))
    shift = kT * np.log(1 + s)
    return E1 - shift, E1 + U_value + shift


for U_test in (0.01, 0.05, 0.20):
    low, high = equivalent_levels(U_test)
    for mu in np.linspace(E1 - 0.1, E1 + U_test + 0.1, 11):
        p_low = 1 / (1 + np.exp((low - mu) / kT))
        p_high = 1 / (1 + np.exp((high - mu) / kT))
        pair = [(1 - p_low) * (1 - p_high),
                p_low * (1 - p_high) + p_high * (1 - p_low),
                p_low * p_high]
        assert np.allclose(pair, fock_shares(mu, E1, U_test, kT), atol=1e-11)
for U_test in (-0.03, 0.03):
    roots = np.roots([np.exp(-U_test / kT), 2.0, 1.0])
    assert np.all(np.abs(roots.imag) < 1e-10) == (U_test > 0)

# Slope of the mean occupation and its total area
step = 1e-5
for mu in np.linspace(0.2, 0.95, 16):
    slope = (fock_mean(mu + step, E1, U, kT)
             - fock_mean(mu - step, E1, U, kT)) / (2 * step)
    assert abs(kT * slope - variance(mu, E1, U, kT)) < 1e-7
area = quad(lambda m: variance(m, E1, U, kT) / kT, centre - 1.2,
            centre + 1.2, points=[E1, centre, E1 + U], limit=200)[0]
assert abs(area - 2) < 1e-7

# Number of capacitance peaks on either side of the threshold in U
U_threshold = 2 * kT * np.log(2)
for factor, expected in ((0.9, 1), (1.1, 2)):
    U_test = factor * U_threshold
    grid = E1 + U_test / 2 + kT * np.linspace(-6, 6, 241)
    v = np.array([fock_variance(m, E1, U_test, kT) for m in grid])
    peaks = np.sum((v[1:-1] > v[:-2]) & (v[1:-1] > v[2:]))
    assert peaks == expected

# Position and height of the peaks, at moderate U and in the example
for U_test in (0.06, U):
    a_test = np.exp(U_test / (2 * kT))
    offset = kT * np.arccosh(a_test - 2 / a_test)
    height = a_test ** 2 / (4 * (a_test ** 2 - 1))
    mid = E1 + U_test / 2
    found = minimize_scalar(lambda m: -fock_variance(m, E1, U_test, kT),
                            bounds=(mid + 0.3 * offset, mid + 2 * offset),
                            method="bounded", options={"xatol": 1e-9})
    assert abs(found.x - mid - offset) < 1e-5
    assert abs(-found.fun - height) < 1e-9
peak_low, peak_high = centre - offset, centre + offset
D_peak = density * height / kT

# Device quantities
EOT = t_SiO2 + t_HfO2 * k_SiO2 / k_HfO2      # nm
C_ox = k_SiO2 * eps0_cm / (EOT * 1e-7)       # F/cm^2


def charge(mu):
    f = shares(mu, E1, U, kT)
    return f[0] - f[2]


mu_start, mu_end = 0.15, 1.00
charge_swing = charge(mu_start) - charge(mu_end)
stretch = e * density * charge_swing / C_ox
stretch_passivated = e * density_passivated * charge_swing / C_ox
spinless = np.array([1.0, 1.0, np.exp(-U / kT)])   # weights at mu = E1
q_spinless = (spinless[0] - spinless[2]) / spinless.sum()
spin_error = e * density * (q_spinless - charge(E1)) / C_ox

# Sizes of neglected effects
spread = 0.08                                # eV, rough level spread
shifts = np.linspace(-7 * spread, 7 * spread, 4001)
gauss = np.exp(-shifts ** 2 / (2 * spread ** 2))
gauss /= gauss.sum()
D_spread = max(density / kT * np.sum(gauss * variance(m - shifts, E1, U, kT))
               for m in np.linspace(E1 + U - 0.1, E1 + U + 0.1, 201))
charged_mid = 1 - shares(centre, E1, U, kT)[1]
charged_spread = 1 - np.sum(gauss * shares(centre - shifts, E1, U, kT)[1])
spacing = 1e7 / np.sqrt(density)             # nm
k_mean = (k_Si + k_SiO2) / 2
coulomb = e / (4 * np.pi * const.epsilon_0 * k_mean * spacing * 1e-9)
T_hot = 400.0
kT_hot = k_eV * T_hot
charged_hot = 1 - shares(centre, E1, U, kT_hot)[1]
D_hot = density * variance(E1 + U + kT_hot * np.log(2), E1, U, kT_hot) / kT_hot
gap_slope = 3e-4                             # eV/K, rough magnitude
gap_change = gap_slope * (T_hot - T)
B = 0.35                                     # T, rough resonance field
bohr = const.physical_constants["Bohr magneton"][0]
zeeman = np.cosh(bohr * B / (const.k * T)) - 1
section, speed = 1e-15, 1e7                  # cm^2, cm/s, rough
N_c, N_v = 3e19, 2e19                        # cm^-3, rough
emit_n = 2 * section * speed * N_c * np.exp(-(gap - E1 - U) / kT)
emit_p = 2 * section * speed * N_v * np.exp(-E1 / kT)
depth = gap - E1 - U


def decay(offset_eV, mass):
    """Decay constant in 1/nm under a flat barrier."""
    return np.sqrt(2 * mass * const.m_e * (offset_eV + depth) * e) \
        / const.hbar * 1e-9


offset_SiO2, offset_HfO2 = 3.1, 1.5          # eV, rough
mass_SiO2, mass_HfO2, attempt = 0.5, 0.2, 1e13
tunnel = attempt * np.exp(-2 * (decay(offset_SiO2, mass_SiO2) * t_SiO2
                               + decay(offset_HfO2, mass_HfO2) * t_HfO2))
sheet_field = e * density / (k_SiO2 * eps0_cm) / 1e6
breakdown = 10.0                             # MV/cm, rough

print(f"Temperature {T:.0f} K, kT = {kT:.5f} eV")
print(f"Gap {gap:.2f} eV, E1 = {E1:.2f} eV, U = {U:.2f} eV")
print(f"Centre E1+U/2 = {centre:.3f} eV")
print(f"Active bonds {density:.1e} cm^-2")
print(f"After passivation {density_passivated:.1e} cm^-2")
print(f"SiO2 {t_SiO2:.1f} nm, HfO2 {t_HfO2:.1f} nm")
print(f"Permittivities SiO2 {k_SiO2}, HfO2 {k_HfO2}, Si {k_Si}")
print(f"Equivalent oxide thickness {EOT:.3f} nm")
print(f"Oxide capacitance {C_ox * 1e6:.3f} uF/cm2")
print("mu (eV), f_plus, f_zero, f_minus, q")
for mu in (mu_start, E1, centre, E1 + U, mu_end):
    f = shares(mu, E1, U, kT)
    print(f"{mu:.3f}  {f[0]:.3e}  {f[1]:.6f}  {f[2]:.3e}  {charge(mu):+.5f}")
print(f"kT ln2 = {kT * np.log(2):.5f} eV")
print(f"Equal + and 0 at {cross_low:.4f} eV")
print(f"Equal 0 and - at {cross_high:.4f} eV")
level_a, level_b = equivalent_levels(U)
print(f"Equivalent Fermi levels {level_a:.4f}, {level_b:.4f} eV")
print(f"a = exp(U/2kT) = {np.exp(U / (2 * kT)):.4e}")
print(f"Two-peak threshold in U {U_threshold:.5f} eV")
print(f"Peak positions {peak_low:.4f}, {peak_high:.4f} eV")
print(f"Peak variance {height:.6f}")
print(f"Area of d<N>/dmu {area:.6f} electrons")
print(f"Peak state density {D_peak:.3e} cm^-2 eV^-1")
print(f"Peak defect capacitance {e * D_peak * 1e6:.3f} uF/cm2")
print(f"Charge swing {mu_start:.2f} to {mu_end:.2f} eV: {charge_swing:.4f} e")
print(f"Extra gate voltage {stretch * 1e3:.1f} mV")
print(f"Same after passivation {stretch_passivated * 1e3:.2f} mV")
print(f"At mu=E1 without spin factor q = {q_spinless:.4f}")
print(f"Voltage error without spin factor {spin_error * 1e3:.2f} mV")
print(f"Finite band 2000 levels: error in f_plus {error_small:.2e}")
print(f"Finite band 8000 levels: error in f_plus {error_large:.2e}")
print(f"Level spread (rough) {spread:.2f} eV")
print(f"Peak density with spread {D_spread:.3e} cm^-2 eV^-1")
print(f"Charged share at centre {charged_mid:.2e}")
print(f"Same with level spread {charged_spread:.2e}")
print(f"Defect spacing {spacing:.1f} nm, Coulomb {coulomb * 1e3:.1f} meV")
print(f"At {T_hot:.0f} K charged share at centre {charged_hot:.2e}")
print(f"At {T_hot:.0f} K peak density {D_hot:.3e} cm^-2 eV^-1")
print(f"Gap change to {T_hot:.0f} K (rough) {gap_change * 1e3:.0f} meV")
print(f"Zeeman weight change at {B:.2f} T {zeeman:.1e}")
print(f"Cross-section {section:.0e} cm2, speed {speed:.0e} cm/s")
print(f"Band densities Nc {N_c:.0e}, Nv {N_v:.0e} cm^-3")
print(f"Electron emission from D- {emit_n:.1e} 1/s")
print(f"Hole emission from D+ {emit_p:.1e} 1/s")
print(f"Offsets SiO2 {offset_SiO2}, HfO2 {offset_HfO2} eV")
print(f"Tunnel masses {mass_SiO2}, {mass_HfO2} m_e; attempt {attempt:.0e} 1/s")
print(f"Tunnelling to gate {tunnel:.1e} 1/s")
print(f"Tunnelling over electron emission {tunnel / emit_n:.1e}")
print(f"Charged-sheet field {sheet_field:.3f} MV/cm")
print(f"Breakdown field (rough) {breakdown:.0f} MV/cm")
print("verified")
```

Printed output:

```
Temperature 300 K, kT = 0.02585 eV
Gap 1.12 eV, E1 = 0.30 eV, U = 0.55 eV
Centre E1+U/2 = 0.575 eV
Active bonds 1.0e+12 cm^-2
After passivation 5.0e+10 cm^-2
SiO2 0.8 nm, HfO2 2.5 nm
Permittivities SiO2 3.9, HfO2 20.0, Si 11.7
Equivalent oxide thickness 1.288 nm
Oxide capacitance 2.682 uF/cm2
mu (eV), f_plus, f_zero, f_minus, q
0.150  9.940e-01  0.006005  5.224e-15  +0.99399
0.300  3.333e-01  0.666667  1.920e-10  +0.33333
0.575  1.200e-05  0.999976  1.200e-05  +0.00000
0.850  1.920e-10  0.666667  3.333e-01  -0.33333
1.000  5.224e-15  0.006005  9.940e-01  -0.99399
kT ln2 = 0.01792 eV
Equal + and 0 at 0.2821 eV
Equal 0 and - at 0.8679 eV
Equivalent Fermi levels 0.2821, 0.8679 eV
a = exp(U/2kT) = 4.1667e+04
Two-peak threshold in U 0.03584 eV
Peak positions 0.2821, 0.8679 eV
Peak variance 0.250000
Area of d<N>/dmu 2.000000 electrons
Peak state density 9.670e+12 cm^-2 eV^-1
Peak defect capacitance 1.549 uF/cm2
Charge swing 0.15 to 1.00 eV: 1.9880 e
Extra gate voltage 118.8 mV
Same after passivation 5.94 mV
At mu=E1 without spin factor q = 0.5000
Voltage error without spin factor 9.96 mV
Finite band 2000 levels: error in f_plus 2.56e-03
Finite band 8000 levels: error in f_plus 6.40e-04
Level spread (rough) 0.08 eV
Peak density with spread 4.338e+12 cm^-2 eV^-1
Charged share at centre 2.40e-05
Same with level spread 1.99e-03
Defect spacing 10.0 nm, Coulomb 18.5 meV
At 400 K charged share at centre 3.43e-04
At 400 K peak density 7.253e+12 cm^-2 eV^-1
Gap change to 400 K (rough) 30 meV
Zeeman weight change at 0.35 T 3.1e-07
Cross-section 1e-15 cm2, speed 1e+07 cm/s
Band densities Nc 3e+19, Nv 2e+19 cm^-3
Electron emission from D- 1.7e+07 1/s
Hole emission from D+ 3.6e+06 1/s
Offsets SiO2 3.1, HfO2 1.5 eV
Tunnel masses 0.5, 0.2 m_e; attempt 1e+13 1/s
Tunnelling to gate 5.8e+01 1/s
Tunnelling over electron emission 3.3e-06
Charged-sheet field 0.464 MV/cm
Breakdown field (rough) 10 MV/cm
verified
```
